The Friedel sum rule for an open one-dimensional channel

**1. Definitions and conventions**

An electron moves on an infinite line in a real, static potential V(x) that vanishes for |x| > a. V need not be symmetric. Electrons are independent, so V stands for the final mean-field potential. The derivation uses atomic units with mass 1:

H = −½ d²/dx² + V(x), E = k²/2, dk/dE = 1/k.

A prime on a function of x means d/dx, and ∂ means d/dE at fixed x. Outside the potential two solutions are fixed by

f₊ = e^{ikx} for x > a, f₊ = (e^{ikx} + r_L e^{−ikx})/t for x < −a,

f₋ = e^{−ikx} for x < −a, f₋ = (e^{−ikx} + r_R e^{ikx})/t for x > a.

Thus t f₊ is a wave of unit amplitude arriving from the left, and t f₋ one from the right. Section 2 shows that the two transmission amplitudes are equal. The scattering matrix is arranged as

S = [[t, r_R], [r_L, t]],

so that S = 1 when V = 0. The phase θ(E) = arg t(E) is continuous for E > 0, with θ → 0 as E → ∞.

The result, per spin and for E > 0, is

Δρ(E) = (1/π) dθ/dE = (1/2πi) d ln det S/dE,

where Δρ is the change of the density of states over the whole line. Counting bound states too, the number of electrons drawn in at zero temperature is

ΔN(E_F) = θ(E_F)/π.

The infinite-space limit in Δρ needs care, because the spatial integral oscillates with the size of the region at fixed real energy.

**2. Relations among the amplitudes**

Define the Wronskian W = f₋f₊' − f₋'f₊. Both functions obey f'' = 2(V−E)f, so W' = f₋f₊'' − f₋''f₊ = 0 and W is constant. For x > a, the e^{−ikx} part of f₋ gives ik + ik and the e^{ikx} part gives ik − ik = 0. For x < −a the same happens with the parts of f₊. Each side yields 2ik divided by its own transmission amplitude, so these are equal and

W = 2ik/t.

At real k, f₊* is also a solution. The Wronskian of f₊* and f₊ is 2ik on the right and 2ik(1−|r_L|²)/|t|² on the left. Hence |r_L|² + |t|² = 1, and likewise |r_R|² + |t|² = 1.

Comparison at x > a shows that everywhere

f₋ = (f₊* + r_R f₊)/t.

Insert the left-hand forms. The coefficient of e^{−ikx} must be 1:

(1/t)(1/t* + r_R r_L/t) = 1.

Multiplication by t² gives t/t* + r_R r_L = t², and therefore

det S = t² − r_L r_R = t/t* = e^{2iθ}.

This proves the equality of the two forms of Δρ in Section 1.

**3. Green function and local density**

The outgoing Green function obeys (E−H)G(x,y) = δ(x−y). Since E−H contains +½d²/dx², the slope of G jumps by 2 at x = y. Try G = A f₋(smaller argument) f₊(larger argument). The jump is AW, so A = 2/W and

G(x,x) = 2f₋f₊/W = t f₋f₊/(ik).

Without potential, G₀(x,x) = 1/(ik). The local density of states is ρ(x,E) = −Im G(x,x;E+i0)/π, because each normalized eigenstate φ contributes |φ|²/(E−E_φ+i0) to G.

To connect this with scattering states, use the relation for f₋:

G(x,x) = (|f₊|² + r_R f₊²)/(ik),

ρ(x,E) = (|f₊|² + Re r_R f₊²)/(πk).

On the other hand,

|t f₋|² = |f₊* + r_R f₊|² = (1+|r_R|²)|f₊|² + 2 Re(r_R f₊²).

Adding |t f₊|² = (1−|r_R|²)|f₊|² gives twice the bracket in ρ. Hence

ρ(x,E) = (|t f₊|² + |t f₋|²)/(2πk).

Waves from both reservoirs contribute, as they must in equilibrium.

**4. The integral over a finite window**

Differentiating the equation for f₊ with respect to E gives

∂f₊'' = 2(V−E)∂f₊ − 2f₊.

Define P = f₋ ∂f₊' − f₋' ∂f₊. Its first-derivative products cancel, and so do the terms in V−E:

P' = f₋ ∂f₊'' − f₋'' ∂f₊ = −2f₋f₊.

For L > a the window integral is therefore

∫_{−L}^{L} G dx = [P(−L) − P(L)]/W.

At x = L, ∂f₊ = (ix/k)e^{ikx} and ∂f₊' = (i/k − x)e^{ikx}. The two parts of f₋ give

e^{−ikx} part: (i/k − L) + ik(iL/k) = i/k − 2L,

e^{ikx} part: [(i/k − L) − ik(iL/k)]e^{2ikL} = (i/k)e^{2ikL}.

Thus

P(L) = (1/t)[i/k − 2L + (i r_R/k)e^{2ikL}].

At x = −L it is easier to differentiate f₋. Since ∂W = P + Q with Q = ∂f₋ f₊' − ∂f₋' f₊, we have P(−L) = ∂W − Q(−L). Here ∂f₋ = −(ix/k)e^{−ikx} and ∂f₋' = (−i/k − x)e^{−ikx}. The two parts of f₊ give

e^{ikx} part: x + i/k + x = i/k − 2L,

e^{−ikx} part: (−x + i/k + x)e^{−2ikx} = (i/k)e^{2ikL},

so that

Q(−L) = (1/t)[i/k − 2L + (i r_L/k)e^{2ikL}].

From W = 2ik/t come 1/(Wt) = 1/(2ik) and ∂W/W = 1/k² − d ln t/dE. Collecting terms,

∫G dx = 1/k² − d ln t/dE − (1/2ik)[2i/k − 4L + (i/k)(r_L+r_R)e^{2ikL}]

= −d ln t/dE + 2L/(ik) − (r_L+r_R)e^{2ikL}/(2k²).

The terms 1/k² cancel. The term 2L/(ik) is the free integral. With 2k² = 4E,

∫_{−L}^{L}(G−G₀)dx = −d ln t/dE − (r_L+r_R)e^{2ikL}/(4E).

Because ln t = ln|t| + iθ, taking −Im/π at real E gives

Δρ_L(E) = (1/π)dθ/dE + Im[(r_L+r_R)e^{2ikL}]/(4πE).

This holds for every L > a. The last term comes from the standing-wave pattern that reflection leaves outside the potential. It does not decay with L.

**5. The whole line**

Give E a positive imaginary part. Then Im k > 0, the edge factor decays as e^{−2L Im k}, and L → ∞ leaves

Tr(G−G₀) = −d ln t/dE.

Letting the imaginary part go to zero afterwards gives Δρ = θ'/π for E > 0. The order of limits matters. An energy average over an interval away from threshold has nearly the same effect once L is large enough for 2kL to vary by many radians across it. An interval that begins at E = 0 in general keeps a contribution from the edge term, which Section 6 evaluates.

The derivative has a direct meaning. A transmitted packet has phase kx + θ(E) − E t_time, and stationarity in E places it at x = k(t_time − dθ/dE). Positive dθ/dE is thus a delay and negative dθ/dE an advance. The matching change of density is that of the whole line; it need not sit inside the potential.

**6. Bound states, threshold and the number of electrons**

Put D = 1/t = W/(2ik). Section 5 gives Δρ = −(1/π) Im d ln D(E+i0)/dE, now on the whole energy axis. To integrate it, the value of D at large |E| is needed. The wave equation with the boundary condition for f₊ is equivalent to

f₊(x) = e^{ikx} − (2/k)∫_x^∞ sin[k(x−y)] V(y)f₊(y)dy.

Write f₊ = e^{ikx}h. For x < −a the coefficient of e^{ikx} is

D = 1 − (1/ik)∫V h dy.

The equation for h has the kernel −(1/ik)[1 − e^{2ik(y−x)}]V(y) with y > x. For Im k ≥ 0 the bracket is at most 2 in modulus, so h = 1 + O(1/k) and D → 1.

D has no zero in the upper half of the energy plane. There a zero would make f₊ and f₋ proportional, giving a normalizable state of complex energy, which a Hermitian H forbids. So ln D is single-valued there and vanishes at large |E| in every direction. Starting from E = −∞, the accumulated number of states is

N(E) = −(1/π) Im ln D(E+i0),

and this also vanishes at E = +∞. For E > 0, −Im ln D = θ with exactly the convention θ(∞) = 0. Hence N(E_F) = θ(E_F)/π.

The same formula shows what lies below E_F:

- At a bound level E_b, D has a simple zero, since bound levels in one dimension are not degenerate. Just above the real axis, arg(E−E_b) falls from π to 0, and N rises by 1.
- At threshold, if W(0) ≠ 0, D behaves as 1/k. Below threshold k = iκ with κ > 0, so arg(1/k) goes from −π/2 to 0, and N falls by ½.

With n_b bound states this gives

θ(0+) = π(n_b − ½) if t(0) = 0.

If W(0) = 0, f₊ and f₋ are proportional at E = 0 and form a bounded, non-normalizable state, called half-bound. Because V has finite range, W is analytic in k, so with W(0) = 0 it vanishes at least as fast as k. As |t| ≤ 1 means |W| ≥ 2k, it vanishes no faster than k. D then stays finite and nonzero, there is no threshold step, and θ(0+) = πn_b. Free motion is such a case, with n_b = 0.

The missing half state can also be found at real energies. When t → 0, finiteness of f₊ on the left requires r_L → −1, and similarly r_R → −1. Since dE/(4πE) = dk/(2πk), the integrated edge term tends to

−(1/π)∫₀^{k_F} sin(2kL)dk/k → −(1/π)(π/2) = −½.

The remainder, with r_L+r_R+2 in place of −2, has no singularity at k = 0 and averages to zero. Bound states, continuum and edge add to

n_b + [θ(E_F)−θ(0+)]/π − ½ = θ(E_F)/π.

At temperature T and chemical potential μ, with Fermi function f, integration by parts gives

ΔN(μ,T) = ∫f dN = ∫(−∂f/∂E)N(E)dE,

where N counts the bound levels below E for E < 0 and equals θ/π for E > 0.

**7. Two limits**

For V = λδ(x), h at the origin is 1, so D = 1 + iλ/k and

t = k/(k+iλ), θ = −arctan(λ/k), Δρ = λ/[πk(k²+λ²)].

A repulsive spike, λ > 0, has θ(0+) = −π/2. Its continuum change is positive, yet N = θ/π is negative: the threshold removes ½ and the continuum returns it gradually as E_F rises. For λ < 0 there is one bound state, θ(0+) = +π/2, and N falls from ½ to 0.

At high energy any V of the assumed class has D ≈ 1 + (i/k)∫V dx, so

θ ≈ −(1/k)∫V dx, ΔN ≈ −(1/πk_F)∫V dx.

Here 1/(πk_F) is the free density of states per length and spin. This is linear screening: an attractive potential gathers electrons in proportion to its area. The condition is high energy, not a small phase: for a wide, smooth potential of one sign with |V| ≪ E_F, the relative error of the phase formula is small even when |θ| is large, although D is then close to exp[(i/k)∫V dx] and not to its first two terms. With the mass and E_F of Section 8, a Gaussian of height ±3 meV and standard deviation 300 nm has |θ| near 9 rad, and the first-order phase is off by 2%.

**8. Worked example: an InP nanowire channel**

The channel is a wire of square section, side 10 nm, with one subband occupied. A mass of 0.08 m_e is a rough value for InP. Energies count from the subband bottom, and E_F = 30 meV. The potential is chosen for illustration, not derived from particular charges in the oxide. It consists of a Gaussian well of depth 50 meV at x = 0 and a Gaussian hump of 20 meV at x = 12 nm, both with standard deviation 3 nm. Their tails are negligible at the window edges used below.

With an effective mass, k² = CE and C = 2m/ħ² = 2.0997 eV⁻¹ nm⁻². Hence

k_F = √(2.0997 × 0.030) = 0.251 nm⁻¹.

The relations between θ, E and ΔN keep their form. There is one bound level, at −22.9 meV, and the transmission probability at E_F is 0.888. The phase at E_F is 0.512 rad, so

ΔN per spin = 0.512/π = 0.163, ΔN for both spins = 0.326.

Per spin, the bound state contributes +1, the threshold −0.5, and the continuum 0.163 − 0.500 = −0.337. A bound level therefore does not mean a whole extra electron per spin: here the threshold and the continuum together take back 0.837 of it.

The slope of the phase gives Δρ = 0.519 eV⁻¹ per spin, or 14.1 per hartree. It is positive although θ has fallen from π/2 at threshold, so θ has a minimum below E_F.

In the window |x| < 40 nm the edge term is 0.163 eV⁻¹, and the sum is 0.681 eV⁻¹. Direct integration of the scattering-state density gives the same 0.681 eV⁻¹. The near equality of this edge term in eV⁻¹ and the electron number 0.163 is accidental.

The trace was also compared with the levels in a hard-wall box, |x| < 150 nm, with and without V. At E = 30 + 10i meV the level sum is −5.601 + 3.648i eV⁻¹, and −d ln t/dE is −5.605 + 3.648i eV⁻¹. The difference is about 0.05% of the modulus.

The charge in a finite window can be compared too. Direct integration over |x| < 50 nm gives 0.163 per spin, as on the infinite line. The sharp Fermi edge leaves a remainder that oscillates with L and falls as 1/L, so agreement this close at one L is partly chance. The integrated edge term at L = 2000 nm is −0.4998, close to −½.

Linear screening is poor here. The area of V is −(0.050−0.020) × 3 × √(2π) = −0.226 eV nm, and the first-order phase is

−C∫V dx/(2k_F) = 2.0997 × 0.226/(2 × 0.251) = 0.94 rad,

against 0.51 rad. At k = 2.5 nm⁻¹ the two are 0.0947 and 0.0942 rad.

The threshold rule is borne out in other cases. A repulsive Gaussian without bound states gives θ(0+)/π = −0.500. The well CV = −2/[w² cosh²(x/w)], w = 3 nm, has the half-bound solution tanh(x/w) and one bound state. Its phase divided by π is 0.998 at k = 0.001 nm⁻¹, near the predicted 1.

**9. Temperature and the real device**

At 300 K, with the chemical potential held at 30 meV, the rule gives 0.241 electrons per spin, as does the sum over box levels. For both spins this is 0.482, or 48% above the zero-temperature number. The reason is visible in the thermal average. With kT = 25.9 meV, f(0) = 0.761 and f(E_b) = 0.885. Energies between the bound level and threshold, where N = 1, have weight 0.124 and supply 0.124 of the 0.241. At zero temperature they have no weight.

The model resembles a narrow III–V nanowire transistor near equilibrium; the 10 nm side and the trap potential are chosen, not measured. The assumption of a given V is a serious one. A real channel's V includes the field of the displaced electrons. The net number 0.326 is a poor guide to that field. At zero temperature the local density shows about 0.8 extra electron, counting both spins, within about 8 nm of the well's centre, and about 0.5 missing around the hump; at 300 K the missing part is about 0.3. With a permittivity of 12.5, and averaged over the wire's section, the zero-temperature charges raise the potential energy at the well's centre by roughly 20 meV: 15 meV if charge and average are uniform over the section, 23 meV if both follow the subband's transverse density. Spreading only the net charge over 10 nm would give

0.326 × 1.44 eV nm/(12.5 × 10 nm) = 3.8 meV,

which is far too small. Yet even a well shallower by 3.8 meV lowers ΔN from 0.326 to 0.275, by 16%. V must therefore be the final potential, with the electrons' own field included; the bare potential of fixed charges cannot take its place. The gate and the oxide would alter these numbers. Neutrality is a separate condition: the rule gives the charge for a given V, and electrostatics must determine V, including the charge on the gate.

Other corrections, estimated with the remaining parameters fixed, are as follows.

- **Nonparabolic band.** The gap is set to 1.34 eV in the model. A simple two-band estimate multiplies the mass by 1 + 2ε/gap, where ε is the energy above the band edge. At the well bottom ε = 94 (confinement) + 30 + 50 = 174 meV, and the factor is 1.26. Using that mass everywhere raises ΔN to 0.358, by 10%. Applying the two-band relation ε(1 + ε/gap) = confinement energy + k²/C point by point along the wire, with E_F again 30 meV above the subband bottom, gives about 0.37, an increase of 13 to 14%.
- **Higher subbands.** The next level of the square wire is a degenerate pair, 141 meV higher. Together the two hold 2.5% of the first subband's density at 300 K. These values are for a parabolic band and hard walls; with the two-band relation the spacing falls to 116 meV and the share rises to about 7%. If the potential varies linearly across the wire by half the well depth, mixing shifts the energy by about 0.14 meV. A charge right at the wire surface gives a steeper variation. One attractive elementary charge at the middle of a face, with permittivity 12.5 everywhere, lowers the subband by about 25 meV directly under it in first order, and mixing lowers it by about 0.7 meV more. For twice that charge, enough for a 50 meV well, the mixing part is about 3 meV there and less than 1 meV at 3 nm along the wire.
- **Scattering.** A rough mobility of 2000 cm²/(V s) gives a mean free path of 33 nm, comparable with the extent of the well and hump together. Passage without scattering is therefore uncertain at 300 K. The broadening is 3.6 meV. Taken as a constant imaginary part of the energy in Im ln t/π, it changes the charge per spin from 0.163 to 0.169.
- **High fields.** The peak field of V is 0.10 MV/cm, below a rough breakdown field of 0.5 MV/cm. The potential swing is 5% of the gap, too small for elastic interband tunnelling in V alone. A drain bias would add to both.

Under a drain bias the two reservoirs fill t f₊ and t f₋ differently. The total θ(E_F)/π then no longer gives the charge, and the two local densities of Section 3 must be weighted separately. The occupation of a bound level must be found in addition, since elastic motion connects it to neither reservoir. The remaining computed values are in the numerical output.

Computed results

```
InP mass (rough): 0.08 m_e
InP gap (rough): 1.34 eV; permittivity (rough): 12.5
Wire side: 10.0 nm; Fermi energy: 30.0 meV
Well: depth 50.0 meV, sigma 3.0 nm, at 0 nm
Hump: 20.0 meV, sigma 3.0 nm, at 12.0 nm
C = 2m/hbar^2: 2.0997 1/(eV nm^2)
Fermi wave number: 0.2510 1/nm
Bound states: 1; lowest at -22.86 meV
Transmission probability at E_F: 0.8876
Phase at threshold / pi: 0.5000
Same, repulsive Gaussian (no bound state): -0.5000
Same, reflectionless well (one bound state): 0.9981
Phase at E_F: 0.5120 rad
Phase at k = 2.5 1/nm: 0.0942 rad
First-order phase there: 0.0947 rad
DOS change per spin, (1/pi) dtheta/dE: 0.5186 1/eV
Same in atomic units: 14.11 1/hartree
Edge term at L = 40 nm: 0.1626 1/eV
Rule plus edge term: 0.6811 1/eV
Direct quadrature, L = 40 nm: 0.6811 1/eV
Trace at 30+10i meV, box levels: -5.6012+3.6479j 1/eV
Trace at 30+10i meV, -d ln t/dE: -5.6045+3.6479j 1/eV
Displaced electrons per spin, T=0: 0.1630
Displaced electrons, both spins, T=0: 0.3260
Per spin in |x|<50 nm, direct: 0.1630
Per spin in |x|<50 nm, formula: 0.1630
Per spin in |x|<200 nm, formula: 0.1628
Per spin in |x|<2000 nm, formula: 0.1632
Energy-integrated edge term, L = 2000 nm: -0.4998
Per spin at 300 K, rule: 0.2409
Per spin at 300 K, box levels: 0.2409
Both spins at 300 K: 0.4817
Confinement energy: 94.0 meV
Nonparabolic mass factor at well bottom: 1.260
Displaced, both spins, with that mass: 0.3579
Self-potential of displaced charge: 3.75 meV
Displaced, both spins, well shallower by it: 0.2745
Gap to second subband: 141.0 meV
Second/first subband density at 300 K: 0.0246
Mixing shift, half the depth across wire: 0.1438 meV
Mobility (rough): 2000 cm2/(V s)
Mean free path at E_F: 33.0 nm
Broadening hbar/(2 tau): 3.62 meV
Peak field: 0.103 MV/cm; breakdown (rough): 0.5 MV/cm
Potential swing / gap: 0.0522
```
